# The GLLB-SC Derivative Discontinuity and Its Vanishing with the Kohn-Sham Gap: test program

```python
"""Derivative discontinuity of the GLLB-SC potential.

Result under test:
  Delta = <L| K sum_i [sqrt(eL-ei)-sqrt(eH-ei)] |psi_i|^2/n |L>,
  0 < Delta <= K sqrt(Eg), hence Delta -> 0 when Eg = eL-eH -> 0+.
H, L: valence and conduction edges; i: occupied states; n: density;
K = 8 sqrt(2)/(3 pi^2) in sqrt(hartree).
Crystal: silicon-like local pseudopotential, used as a given Kohn-Sham
potential. Wave vectors are in units of 2 pi/a, energies in eV.
"""
import numpy as np
from scipy import constants as sc
from scipy.fft import fftn, ifftn
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar
from pyscf.dft import libxc

HARTREE = sc.physical_constants["Hartree energy in eV"][0]
BOHR_NM = sc.physical_constants["Bohr radius"][0] * 1e9
K_AU = 8 * np.sqrt(2) / (3 * np.pi**2)
K_EV = K_AU * np.sqrt(HARTREE)

# Input parameters: rough customary values for silicon
A_NM = 0.543
FORM_RY = {3: -0.21, 8: 0.04, 11: 0.08}
TARGET_GAP = 0.60
A_BOHR = A_NM / BOHR_NM
CELL_BOHR3 = A_BOHR**3 / 4
KINETIC = 0.5 * (2 * np.pi / A_BOHR)**2 * HARTREE

# Limits on |k+G|^2. Shell 11 couples the main valence waves (|k+G|^2
# near 3) to waves up to about 25, which the working cutoff must include.
CUTOFF, TEST_CUTOFF = 26.01, 34.01
GRID, TEST_GRID = 16, 20

# Reciprocal lattice of the fcc crystal and pseudopotential matrix
triples = np.array([(h, k, l) for h in range(-7, 8) for k in range(-7, 8)
                    for l in range(-7, 8)
                    if h % 2 == k % 2 == l % 2 and h*h + k*k + l*l <= 56])
CELL = np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]]) / 2
RECIP = np.array([[-1, 1, 1], [1, -1, 1], [1, 1, -1]])
INDEX = np.rint(triples @ CELL.T).astype(int)
difference = triples[:, None, :] - triples[None, :, :]
length2 = (difference**2).sum(axis=2)
POTENTIAL = np.zeros(length2.shape)
for shell, strength in FORM_RY.items():
    POTENTIAL[length2 == shell] = strength * HARTREE / 2
POTENTIAL *= np.cos(np.pi * difference.sum(axis=2) / 4)


def hamiltonian(k, scale, cutoff, center=None):
    """Plane waves are selected around 'center' (default: k itself)."""
    middle = k if center is None else center
    chosen = np.flatnonzero(((triples + middle)**2).sum(axis=1) <= cutoff)
    h = scale * POTENTIAL[np.ix_(chosen, chosen)]
    h[np.diag_indices_from(h)] += KINETIC * ((triples[chosen] + k)**2).sum(axis=1)
    return h, chosen


def lowest(h):
    return eigh(h, subset_by_index=[0, 4], check_finite=False)


def levels(h):
    return eigh(h, subset_by_index=[0, 4], eigvals_only=True, check_finite=False)


def cell_density(vectors, chosen, grid):
    """|u(r)|^2 on the primitive-cell grid, with cell average one."""
    box = np.zeros((vectors.shape[1], grid, grid, grid), complex)
    m = INDEX[chosen] % grid
    box[:, m[:, 0], m[:, 1], m[:, 2]] = vectors.T
    u = ifftn(box, axes=(1, 2, 3)) * grid**3
    return (u.real**2 + u.imag**2).reshape(vectors.shape[1], -1)


def band_edges(scale, cutoff):
    center = np.array([0.85, 0.0, 0.0])
    top = levels(hamiltonian(np.zeros(3), scale, cutoff)[0])[3]

    def conduction(x):
        h = hamiltonian(np.array([x, 0.0, 0.0]), scale, cutoff, center)[0]
        return levels(h)[4]
    best = minimize_scalar(conduction, bounds=(0.6, 1.0), method="bounded",
                           options={"xatol": 1e-5})
    return top, best.fun, best.x


def edge_state(scale, position, cutoff, axis):
    k, center = np.zeros(3), np.zeros(3)
    k[axis], center[axis] = position, 0.85
    h, chosen = hamiltonian(k, scale, cutoff, center)
    return h, chosen, lowest(h)[1][:, 4:5]


def crystal(scale, mesh, cutoff=CUTOFF, grid=GRID):
    top, bottom, position = band_edges(scale, cutoff)
    xy = (2 * np.arange(mesh) + 1 - mesh) / mesh
    zs = (2 * np.arange(mesh // 4) + 1) / mesh
    count = mesh * mesh * len(zs)
    rho = np.empty((4 * count, grid**3))
    energy = np.empty(4 * count)
    lowest_conduction = np.inf
    j = 0
    for ix, x in enumerate(xy):
        for iy in range(ix, mesh):
            for z in zs:
                h, chosen = hamiltonian(np.array([x, xy[iy], z]), scale, cutoff)
                e, c = lowest(h)
                lowest_conduction = min(lowest_conduction, e[4])
                part = cell_density(c[:, :4], chosen, grid)
                energy[4*j:4*j+4], rho[4*j:4*j+4] = e[:4], part
                j += 1
                if iy != ix:
                    # Exchange of x and y swaps the first two cell axes.
                    mirror = part.reshape(4, grid, grid, grid).transpose(0, 2, 1, 3)
                    energy[4*j:4*j+4] = e[:4]
                    rho[4*j:4*j+4] = mirror.reshape(4, -1)
                    j += 1
    assert j == count
    # The chosen edges must be the true edges on the whole mesh.
    assert energy.max() < top
    assert lowest_conduction > bottom - 0.005
    occupation = 2 / count
    density = occupation * rho.sum(axis=0)
    _, chosen, vector = edge_state(scale, position, cutoff, 0)
    rho_c = cell_density(vector, chosen, grid)[0]
    weights = occupation * (rho @ (rho_c / density)) / grid**3
    return dict(top=top, bottom=bottom, gap=bottom - top, position=position,
                depth=top - energy, weights=weights, rho=rho, rho_c=rho_c,
                density=density, occupation=occupation)


def discontinuity(data, gap=None):
    gap = data["gap"] if gap is None else gap
    x = data["depth"]
    return K_EV * np.sum(data["weights"] * gap / (np.sqrt(x + gap) + np.sqrt(x)))


def linear_slope(data):
    return 0.5 * K_EV * np.sum(data["weights"] / np.sqrt(data["depth"]))


# Coefficient K from independently supplied electron-gas exchange
gas = np.array([0.003, 0.03, 0.3])
gas_ex, gas_vx = libxc.eval_xc("LDA,", gas)[:2]
sphere_mean = quad(lambda x: 3 * x*x * np.sqrt((1 - x*x) / 2), 0, 1)[0]
fermi_k = (3 * np.pi**2 * gas)**(1 / 3)
gas_K = (gas_vx[0] - 2 * gas_ex) / (fermi_k * sphere_mean)
assert np.allclose(gas_K, K_AU, rtol=1e-6)


def scale_for_gap(target):
    def mismatch(s):
        top, bottom, _ = band_edges(s, CUTOFF)
        return bottom - top - target
    return brentq(mismatch, 0.6, 1.1, xtol=1e-8)


# Crystal at the chosen gap, with convergence tests at fixed potential
scale = scale_for_gap(TARGET_GAP)
coarse = crystal(scale, 8)
delta8 = discontinuity(coarse)
fine_basis = crystal(scale, 8, cutoff=TEST_CUTOFF, grid=TEST_GRID)
basis_shift = discontinuity(fine_basis) - delta8
basis_gap_shift = fine_basis["gap"] - coarse["gap"]
del coarse, fine_basis
medium = crystal(scale, 12)
delta12, slope12 = discontinuity(medium), linear_slope(medium)
del medium
main = crystal(scale, 16)
delta, slope16 = discontinuity(main), linear_slope(main)
gap = main["gap"]
assert abs(delta - delta12) < 0.01, (delta, delta12)
assert abs(basis_shift) < 0.01, (basis_shift, basis_gap_shift)
assert abs(slope16 / slope12 - 1) < 0.05, (slope16, slope12)

# Potential jump from its definition with extra electrons per cell
density, rho_c = main["density"], main["rho_c"]
root_v = main["occupation"] * (np.sqrt(main["depth"]) @ main["rho"])
root_c = main["occupation"] * (np.sqrt(main["depth"] + gap) @ main["rho"])


def response_jump(extra):
    after = K_EV * root_c / (density + extra * rho_c)
    before = K_EV * root_v / density
    return np.mean(rho_c * (after - before))


jump_errors = [response_jump(x) - delta for x in (1e-2, 1e-3, 1e-4)]
assert abs(jump_errors[2]) < 2e-3 * delta, jump_errors
assert abs(jump_errors[0] / jump_errors[1] - 10) < 0.2, jump_errors

# PBEsol terms are continuous when the same electrons are added
freq = np.rint(np.fft.fftfreq(GRID) * GRID)
freq_mesh = np.stack(np.meshgrid(freq, freq, freq, indexing="ij"))
g_vectors = np.einsum("iabc,ij->jabc", freq_mesh, RECIP) * 2 * np.pi / A_BOHR


def gradient(values):
    transformed = fftn(values.reshape(GRID, GRID, GRID))
    return ifftn(1j * g_vectors * transformed, axes=(1, 2, 3)).real.reshape(3, -1)


grad_c = gradient(rho_c)


def semilocal_expectation(extra):
    n = (density + extra * rho_c) / CELL_BOHR3
    grad_n = gradient(n)
    rho4 = np.ascontiguousarray(np.vstack([n, grad_n]))
    ex = libxc.eval_xc("GGA_X_PBE_SOL,", rho4)[0]
    vc = libxc.eval_xc(",GGA_C_PBE_SOL", rho4)[1]
    local = rho_c * (2 * ex + vc[0])
    gradient_part = 2 * vc[1] * (grad_n * grad_c).sum(axis=0)
    return HARTREE * np.mean(local + gradient_part)


semi0 = semilocal_expectation(0.0)
semi_shift = [semilocal_expectation(x) - semi0 for x in (1e-2, 1e-3)]
assert abs(semi_shift[0] / semi_shift[1] - 10) < 1.0, semi_shift
assert abs(semi_shift[1]) < 0.02 * delta, semi_shift

# Eigenvalue response to the spatial jump
delta_r = K_EV * (root_c - root_v) / density
h_c, chosen_c, _ = edge_state(scale, main["position"], CUTOFF, 0)
delta_g = fftn(delta_r.reshape(GRID, GRID, GRID)) / GRID**3
m = (INDEX[chosen_c][:, None, :] - INDEX[chosen_c][None, :, :]) % GRID
jump_matrix = delta_g[m[..., 0], m[..., 1], m[..., 2]]


def edge_energy(strength):
    return levels(h_c + strength * jump_matrix)[4]


eigen_slope = (edge_energy(0.01) - edge_energy(-0.01)) / 0.02
assert abs(eigen_slope / delta - 1) < 1e-4, (eigen_slope, delta)
relaxation = edge_energy(1.0) - edge_energy(0.0) - delta

# Equivalent conduction valleys must give the same discontinuity
_, chosen_z, vector_z = edge_state(scale, main["position"], CUTOFF, 2)
delta_z = np.mean(cell_density(vector_z, chosen_z, GRID)[0] * delta_r)
assert abs(delta_z / delta - 1) < 1e-5, (delta_z, delta)

# Bounds
mean_depth = np.sum(main["weights"] * main["depth"])
upper = K_EV * np.sqrt(gap)
lower = K_EV * (np.sqrt(mean_depth + gap) - np.sqrt(mean_depth))
assert 0 < lower <= delta <= upper

# Rough sizes of neglected effects
fractions = np.indices((GRID, GRID, GRID)).reshape(3, -1).T / GRID
positions = fractions @ CELL
distance = np.full(GRID**3, np.inf)
for shift in np.ndindex(3, 3, 3):
    for sign in (-1, 1):
        atom = (np.array(shift) - 1) @ CELL + sign * np.ones(3) / 8
        distance = np.minimum(distance, np.linalg.norm(positions - atom, axis=1))
CORE_NM = 0.05
core_change = -np.mean(rho_c * delta_r * (distance * A_NM < CORE_NM))
THERMAL_EV, SPIN_ORBIT_EV = 0.05, 0.04
narrowing = THERMAL_EV + SPIN_ORBIT_EV / 3
narrow_change = discontinuity(main, gap - narrowing) - delta
DOPING_CM3, VALLEYS, MASS = 1e20, 6, 0.3
doping_k = (3 * np.pi**2 * DOPING_CM3 * 1e6 / VALLEYS)**(1 / 3)
filling = sc.hbar**2 * doping_k**2 / (2 * MASS * sc.m_e) / sc.e
filling_change = discontinuity(main, gap + filling) - delta
range_r = (delta_r.min(), delta_r.max())
assert range_r[1] - range_r[0] > 0.01
position = main["position"]
del main

# Closing the crystal gap, with orbitals recomputed every time
closing = []
for target in (0.30, 0.10, 0.03, 0.01):
    s = scale_for_gap(target)
    data = crystal(s, 12)
    value = discontinuity(data)
    assert 0 < value < K_EV * np.sqrt(data["gap"])
    closing.append((data["gap"], s, value, linear_slope(data)))
    del data
assert all(a[2] > b[2] for a, b in zip(closing, closing[1:]))
assert abs(closing[-1][2] / closing[-1][0] / closing[-1][3] - 1) < 0.03

# Finite rectangular dot: two filled orbitals and a closing discrete gap
side_x = 20.0
points = (np.arange(400) + 0.5) / 400
sx1, sx2 = np.sin(np.pi * points)**2, np.sin(2 * np.pi * points)**2


def dot_discontinuity(dot_gap):
    side_y = 1 / np.sqrt(1 / side_x**2 + 2 * dot_gap / (3 * np.pi**2))

    def level(nx, ny):
        return np.pi**2 / 2 * (nx**2 / side_x**2 + ny**2 / side_y**2)
    e1, e2, e3 = level(1, 1), level(2, 1), level(1, 2)
    first, second = np.outer(sx1, sx1), np.outer(sx2, sx1)
    empty = 4 * np.outer(sx1, sx2)
    root_jump = ((np.sqrt(e3 - e1) - np.sqrt(e2 - e1)) * first
                 + np.sqrt(e3 - e2) * second)
    return K_AU * np.mean(empty * root_jump / (first + second))


dot_values = [dot_discontinuity(g) for g in (1e-7, 1e-8)]
dot_exponent = np.log10(dot_values[0] / dot_values[1])
dot_weight = dot_values[1] / (K_AU * np.sqrt(1e-8))
assert abs(dot_exponent - 0.5) < 0.002
assert abs(dot_weight / ((3 - np.sqrt(5)) / 2) - 1) < 0.002

# Closing laws for uniformly weighted parabolic bands
WIDTH, SMALL_GAP = 10.0, 1e-4
band_values = []
for dimension in (1, 2, 3):
    def integrand(t):
        root = np.sqrt(WIDTH) * t
        return (dimension * t**(dimension - 1) * SMALL_GAP
                / (np.sqrt(root**2 + SMALL_GAP) + root))
    split = np.sqrt(SMALL_GAP / WIDTH)
    integral = quad(integrand, 0, split)[0] + quad(integrand, split, 1, limit=200)[0]
    band_values.append(K_EV * integral)
prefactor = K_EV * SMALL_GAP / np.sqrt(WIDTH)
band_laws = [prefactor * (1 + np.log(4 * WIDTH / SMALL_GAP)) / 4,
             prefactor, 0.75 * prefactor]
assert np.allclose(band_values, band_laws, rtol=5e-3, atol=0)

print(f"K = {K_AU:.6f} sqrt(hartree)")
print(f"K = {K_EV:.4f} sqrt(eV)")
print(f"K from libxc electron gas = {gas_K[1]:.6f} sqrt(hartree)")
print(f"lattice constant (rough) = {A_NM:.3f} nm")
for shell, strength in FORM_RY.items():
    print(f"form factor, shell {shell} (rough) = {strength:.2f} Ry")
print(f"potential scale factor = {scale:.5f}")
print(f"conduction edge position = {position:.3f} (2 pi/a)")
print(f"Kohn-Sham gap = {gap:.4f} eV")
print(f"Delta, 16 mesh = {delta:.4f} eV")
print(f"corrected gap = {gap + delta:.4f} eV")
print(f"Delta(r) minimum = {range_r[0]:.4f} eV")
print(f"Delta(r) maximum = {range_r[1]:.4f} eV")
print(f"weighted mean depth = {mean_depth:.3f} eV")
print(f"lower bound = {lower:.4f} eV")
print(f"upper bound = {upper:.4f} eV")
print(f"Delta shift, mesh 8 to 12 = {1000*(delta12-delta8):.3f} meV")
print(f"Delta shift, mesh 12 to 16 = {1000*(delta-delta12):.3f} meV")
print(f"plane-wave cutoff = {CUTOFF*KINETIC:.1f} eV")
print(f"higher test cutoff = {TEST_CUTOFF*KINETIC:.1f} eV")
print(f"Delta shift, cutoff and grid = {1000*basis_shift:.3f} meV")
print(f"gap shift, cutoff = {1000*basis_gap_shift:.3f} meV")
print(f"jump at 0.0001 electron/cell = {response_jump(1e-4):.5f} eV")
print(f"PBEsol shift at 0.001 electron/cell = {1000*semi_shift[1]:.4f} meV")
print(f"eigenvalue derivative = {eigen_slope:.5f} eV")
print(f"conduction-state relaxation = {1000*relaxation:.3f} meV")
print(f"core radius (rough) = {CORE_NM:.2f} nm")
print(f"missing-core change (rough) = {1000*core_change:.2f} meV")
print(f"thermal narrowing (rough) = {THERMAL_EV:.2f} eV")
print(f"spin-orbit splitting (rough) = {SPIN_ORBIT_EV:.2f} eV")
print(f"Delta change from both = {1000*narrow_change:.2f} meV")
print(f"n-type doping = {DOPING_CM3:.1e} cm^-3")
print(f"valleys = {VALLEYS}, mass (rough) = {MASS:.1f} m_e")
print(f"band filling = {1000*filling:.1f} meV")
print(f"Delta change from filling = {1000*filling_change:.2f} meV")
print("closing crystal: gap eV, scale, Delta eV, Delta/gap")
for g, s, value, _ in closing:
    print(f"  {g:.3f}  {s:.5f}  {value:.5f}  {value/g:.4f}")
print(f"linear-law slope at last gap = {closing[-1][3]:.4f}")
print(f"dot closing exponent = {dot_exponent:.4f}")
print(f"dot HOMO weight = {dot_weight:.4f}")
print(f"parabolic test: width {WIDTH:.1f} eV, gap {1000*SMALL_GAP:.1f} meV")
for dimension, value, law in zip((1, 2, 3), band_values, band_laws):
    print(f"  {dimension}D: integral {1000*value:.5f}, law {1000*law:.5f} meV")
print("ALL CHECKS PASSED")
```

Running it gives:

```
K = 0.382106 sqrt(hartree)
K = 1.9932 sqrt(eV)
K from libxc electron gas = 0.382106 sqrt(hartree)
lattice constant (rough) = 0.543 nm
form factor, shell 3 (rough) = -0.21 Ry
form factor, shell 8 (rough) = 0.04 Ry
form factor, shell 11 (rough) = 0.08 Ry
potential scale factor = 0.97101
conduction edge position = 0.857 (2 pi/a)
Kohn-Sham gap = 0.6000 eV
Delta, 16 mesh = 0.2930 eV
corrected gap = 0.8930 eV
Delta(r) minimum = 0.2205 eV
Delta(r) maximum = 0.3134 eV
weighted mean depth = 5.386 eV
lower bound = 0.2508 eV
upper bound = 1.5440 eV
Delta shift, mesh 8 to 12 = -0.006 meV
Delta shift, mesh 12 to 16 = -0.000 meV
plane-wave cutoff = 132.7 eV
higher test cutoff = 173.5 eV
Delta shift, cutoff and grid = 2.699 meV
gap shift, cutoff = 5.274 meV
jump at 0.0001 electron/cell = 0.29285 eV
PBEsol shift at 0.001 electron/cell = -0.6345 meV
eigenvalue derivative = 0.29299 eV
conduction-state relaxation = -0.003 meV
core radius (rough) = 0.05 nm
missing-core change (rough) = -5.21 meV
thermal narrowing (rough) = 0.05 eV
spin-orbit splitting (rough) = 0.04 eV
Delta change from both = -29.55 meV
n-type doping = 1.0e+20 cm^-3
valleys = 6, mass (rough) = 0.3 m_e
band filling = 79.3 meV
Delta change from filling = 36.62 meV
closing crystal: gap eV, scale, Delta eV, Delta/gap
  0.300  0.93047  0.14843  0.4948
  0.100  0.90347  0.05001  0.5001
  0.030  0.89402  0.01507  0.5023
  0.010  0.89132  0.00503  0.5030
linear-law slope at last gap = 0.5036
dot closing exponent = 0.5004
dot HOMO weight = 0.3821
parabolic test: width 10.0 eV, gap 0.1 meV
  1D: integral 0.21902, law 0.21902 meV
  2D: integral 0.06290, law 0.06303 meV
  3D: integral 0.04727, law 0.04727 meV
ALL CHECKS PASSED
```
